# A failing check and its repair

Subject: Short-range Rassolov–Chipman contact-density operators and their best range in Gaussian bases.

```python
"""
Short-range replacement for the contact density 4*pi*delta(r) (Hartree units).
For u = r*psi and a cutoff f(r) = exp(-r^2/r0^2), the operator
    D = 2 f dV/dr - 2 f L^2/r^3 - 2 p_r f' p_r + f'''/2
has expectation value 4*pi*|psi(0)|^2 for every eigenfunction and every r0.
For approximate functions the value depends on r0; the program finds the r0 of
least error for one Gaussian (hydrogen) and for Gaussian bases (Li atom, UHF).
Z: nuclear charge; r0: range; r0 = infinity: Hiller-Sucher-Feinberg operator.
rho = sum u^2, tau = sum (du/dr)^2, force = sum u^2 dW/dr (W: full potential).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid
from scipy.linalg import eigh
from scipy.optimize import minimize_scalar
from pyscf import gto, scf

log_r = np.linspace(np.log(1e-7), np.log(80.0), 4001)
r = np.exp(log_r)
weight = r * (log_r[1] - log_r[0])
weight[[0, -1]] *= 0.5


def cutoff(r0):
    """f, f' and f''' of the Gaussian cutoff."""
    b = 1.0 / r0**2
    f = np.exp(-b * r**2)
    return f, -2*b*r*f, (12*b**2*r - 8*b**3*r**3)*f


def short_range_value(r0, rho, tau, force):
    f, f1, f3 = cutoff(r0)
    return np.sum(weight * (2*f*force - 2*f1*tau + 0.5*f3*rho))


# ---- exact hydrogen states: the value must not depend on r0 ----
hydrogen = {
    "1s": (2*r*np.exp(-r), 2*(1 - r)*np.exp(-r), 0, 4.0),
    "2s": ((r - r**2/2)*np.exp(-r/2)/np.sqrt(2),
           (1 - 1.5*r + r**2/4)*np.exp(-r/2)/np.sqrt(2), 0, 0.5),
    "2p": (r**2*np.exp(-r/2)/np.sqrt(24),
           (2*r - r**2/2)*np.exp(-r/2)/np.sqrt(24), 1, 0.0)}
print("Hydrogen eigenfunctions, value of D in bohr^-3")
for name, (u, du, l, exact) in hydrogen.items():
    values = [short_range_value(r0, u**2, du**2,
                                u**2*(1/r**2 - l*(l + 1)/r**3))
              for r0 in (0.1, 1.0, 5.0, np.inf)]
    assert np.allclose(values, exact, atol=1e-5)
    print(f" {name}: r0=0.1, 1, 5, inf bohr:",
          " ".join(f"{v:.5f}" for v in values))

# ---- non-spherical potential whose eigenfunction is exp(-r - d z^2) ----
# V = E + (laplacian psi)/(2 psi) = -1/r + 2 d r mu^2 + 2 d^2 r^2 mu^2 + const
d = 0.3
mu, mu_weight = np.polynomial.legendre.leggauss(40)
R, M = r[:, None], mu[None, :]
psi2 = np.exp(-2*R - 2*d*R**2*M**2)
angular = 2*np.pi*mu_weight
rho_ns = (R**2*psi2) @ angular
tau_ns = (psi2*(1 - R - 2*d*R**2*M**2)**2) @ angular
dV = 1/R**2 + 2*d*M**2 + 4*d**2*R*M**2
L2 = 4*d**2*R**4*M**2*(1 - M**2)
force_ns = (R**2*psi2*(dV - L2/R**3)) @ angular
values = [short_range_value(r0, rho_ns, tau_ns, force_ns)/(4*np.pi)
          for r0 in (0.2, 1.0, 4.0, np.inf)]
assert np.allclose(values, 1.0, atol=1e-5)
print("Non-spherical eigenfunction, D/(4 pi psi(0)^2), r0=0.2, 1, 4, inf:")
print("  " + " ".join(f"{v:.6f}" for v in values))


# ---- integrals over radial functions r*exp(-z r) or r*exp(-z r^2) ----
def radial_integrals(kind, z):
    p, q = z[:, None], z[None, :]
    s = p + q
    a, b = s[:, :, None, None], s[None, None, :, :]
    if kind == "slater":
        S, T, N = 2/s**3, p*q/s**3, 1/s**2
        G = 2/(b**3*a**2) - 2/(b**2*(a + b)**3) - 2/(b**3*(a + b)**2)
    else:
        S = np.sqrt(np.pi)/(4*s**1.5)
        T, N = 3*p*q/s*S, 1/(2*s)
        G = np.sqrt(np.pi)/(8*a*b*np.sqrt(a + b))
    n = 1/np.sqrt(np.diag(S))
    nn = np.outer(n, n)
    return S*nn, T*nn, N*nn, G*nn[:, :, None, None]*nn[None, None], n


# ---- one variational Gaussian for a hydrogen-like atom ----
print("One Gaussian exp(-alpha r^2), hydrogen-like atom")
for Z in (1.0, 3.0):
    def energy(alpha):
        S, T, N, G, n = radial_integrals("gauss", np.array([alpha]))
        return T[0, 0] - Z*N[0, 0]
    alpha = 8*Z**2/(9*np.pi)
    found = minimize_scalar(energy, bounds=(0.05*Z**2, Z**2),
                            method="bounded", options={"xatol": 1e-9})
    assert abs(found.x/alpha - 1) < 1e-5
    norm2 = 4*np.sqrt(2/np.pi)*2*alpha**1.5
    gauss = np.sqrt(norm2)*np.exp(-alpha*r**2)
    u, du = r*gauss, (1 - 2*alpha*r**2)*gauss
    assert abs(np.sum(weight*u**2) - 1) < 1e-8
    fields = (u**2, du**2, Z*u**2/r**2)
    exact = 4*Z**3
    # residual identity, with the variational energy as reference energy
    chi = -0.5*(-6*alpha*r + 4*alpha**2*r**3)*gauss - (Z/r + energy(alpha))*u
    for r0 in (0.3/Z, 2.0/Z, np.inf):
        f, f1, f3 = cutoff(r0)
        shift = -2*np.sum(weight*chi*(f1*u + 2*f*du))
        assert abs(short_range_value(r0, *fields) - norm2 - shift) < 1e-5*exact
        b = 1/r0**2
        s = 2*alpha + b
        closed = norm2*(Z*np.sqrt(np.pi/s) + b/s + 2*alpha*b/s**2)
        assert abs(short_range_value(r0, *fields) - closed) < 1e-5*exact
    s_best = (16*alpha**2/(Z*np.sqrt(np.pi)))**(2/3)
    r0_best = 1/np.sqrt(s_best - 2*alpha)
    scan = minimize_scalar(
        lambda x: abs(short_range_value(x, *fields) - exact)/exact,
        bounds=(0.5/Z, 6/Z), method="bounded", options={"xatol": 1e-7})
    assert abs(scan.x/r0_best - 1) < 1e-3
    best = short_range_value(r0_best, *fields)
    assert best < exact
    far = short_range_value(np.inf, *fields)
    print(f" Z={Z:.0f}: alpha={alpha:.5f} bohr^-2, best r0={r0_best:.4f} bohr,"
          f" Z*r0={Z*r0_best:.4f}")
    print(f"   D in bohr^-3: exact {exact:.4f}, delta {norm2:.4f},"
          f" best r0 {best:.4f}, r0=inf {far:.4f}")


# ---- Li atom: unrestricted Hartree-Fock in s functions ----
Z = 3.0


def lithium(kind, z):
    S, T, N, G, n = radial_integrals(kind, z)
    core = T - Z*N
    occupied = (2, 1)
    C = eigh(core, S)[1]
    P = [C[:, :m] @ C[:, :m].T for m in occupied]
    for cycle in range(150):
        J = np.einsum("pqrs,rs->pq", G, P[0] + P[1])
        F = [core + J - np.einsum("prqs,rs->pq", G, x) for x in P]
        C = [eigh(x, S)[1][:, :m] for x, m in zip(F, occupied)]
        new = [c @ c.T for c in C]
        E = 0.5*sum(np.sum(x*(core + y)) for x, y in zip(P, F))
        change = max(np.sqrt(abs(m - np.sum((S @ x @ S)*y)))
                     for x, y, m in zip(P, new, occupied))
        P = [0.3*x + 0.7*y for x, y in zip(P, new)]
    assert change < 1e-5
    power = 1 if kind == "slater" else 2
    shape = n[:, None]*np.exp(-z[:, None]*r**power)
    values = r*shape
    slopes = shape*(1 - power*z[:, None]*r**power)
    orbitals = [c.T @ values for c in C]
    derivatives = [c.T @ slopes for c in C]
    contact = np.array([np.sum((c.T @ n)**2) for c in C])

    def enclosed(g):
        return cumulative_trapezoid(g*r, log_r, initial=0)
    total_charge = enclosed(sum(np.sum(o**2, axis=0) for o in orbitals))
    fields = []
    for o, do in zip(orbitals, derivatives):
        rho = np.sum(o**2, axis=0)
        exchange = sum(a*b*enclosed(a*b) for a in o for b in o)
        force = (Z*rho - rho*total_charge + exchange)/r**2
        fields.append((rho, np.sum(do**2, axis=0), force))
    spin = tuple(x - y for x, y in zip(*fields))
    total = tuple(x + y for x, y in zip(*fields))
    return E, contact[0] - contact[1], contact.sum(), spin, total


E_ref, spin_ref, total_ref, spin_f, total_f = lithium(
    "slater", 0.5*1.45**np.arange(11))
print("Li, UHF, 11 Slater functions (reference)")
print(f" energy {E_ref:.6f} hartree; 4 pi x spin density {spin_ref:.4f},"
      f" total {total_ref:.3f} bohr^-3")
ranges = (0.1, 0.3, 1.0, 3.0, np.inf)
spin_values = [short_range_value(x, *spin_f) for x in ranges]
total_values = [short_range_value(x, *total_f) for x in ranges]
assert np.allclose(spin_values, spin_ref, rtol=3e-3)
assert np.allclose(total_values, total_ref, rtol=1e-3)
print(" spin D, r0=0.1, 0.3, 1, 3, inf bohr:",
      " ".join(f"{v:.4f}" for v in spin_values))
print(" total D, same r0:", " ".join(f"{v:.3f}" for v in total_values))
pc = const.physical_constants
mhz = (2/3*const.mu_0*abs(pc["electron g factor"][0])*pc["Bohr magneton"][0]
       * pc["nuclear magneton"][0]/(const.h*pc["Bohr radius"][0]**3)*1e-6)
print(f" isotropic coupling per unit nuclear g: "
      f"{mhz*spin_ref/(4*np.pi):.2f} MHz")

r0_grid = np.logspace(-2.5, 1.5, 401)
sizes = (8, 9, 10, 11, 12)
spin_error, total_error, delta_error, far_error = [], [], [], []
print("Li, even-tempered Gaussians 0.02*3^k bohr^-2; spin-density errors in %")
for size in sizes:
    exponents = 0.02*3.0**np.arange(size)
    E, spin0, total0, spin_f, total_f = lithium("gauss", exponents)
    assert E > E_ref - 1e-6
    if size == 8:
        mol = gto.M(atom="Li 0 0 0", spin=1, verbose=0,
                    basis={"Li": [[0, [x, 1.0]] for x in exponents]})
        mf = scf.UHF(mol)
        mf.conv_tol = 1e-11
        assert abs(mf.kernel() - E) < 1e-7
        tiny = 1e-3
        slope = (short_range_value(tiny, *spin_f)/spin0 - 1)/(Z*tiny)
        assert abs(slope/np.sqrt(np.pi) - 1) < 0.05
        small_range_slope = slope
    curve = np.array([short_range_value(x, *spin_f) for x in r0_grid])
    error = 100*(curve/spin_ref - 1)
    spin_error.append(error)
    total_error.append([100*(short_range_value(x, *total_f)/total_ref - 1)
                        for x in r0_grid])
    delta_error.append(100*(spin0/spin_ref - 1))
    far_error.append(100*(short_range_value(np.inf, *spin_f)/spin_ref - 1))
    k = np.argmin(abs(error))
    crossings = np.sum(error[1:]*error[:-1] < 0)
    step = np.diff(error)
    turning = np.where(step[1:]*step[:-1] < 0)[0] + 1
    print(f" n={size}: E={E:.6f} hartree, delta {delta_error[-1]:.2f},"
          f" r0=inf {far_error[-1]:.2f}")
    flat = (f"first stationary r0={r0_grid[turning[0]]:.3f} bohr"
            f" ({error[turning[0]]:.2f})" if len(turning)
            else "no stationary r0")
    print(f"   best grid r0={r0_grid[k]:.3f} bohr ({error[k]:.3f}),"
          f" zero crossings {crossings}, {flat}")
print(f"Small-range slope (D/delta-1)/(Z r0), n=8: {small_range_slope:.4f};"
      f" sqrt(pi)={np.sqrt(np.pi):.4f}")


def rms(x):
    return np.sqrt(np.mean(np.asarray(x)**2, axis=0))


spin_error, total_error = np.array(spin_error), np.array(total_error)
k_spin, k_total = np.argmin(rms(spin_error)), np.argmin(rms(total_error))
print("Rms relative error over the five bases")
print(f" spin: delta {rms(delta_error):.3f} %, r0=inf {rms(far_error):.3f} %")
print(f" spin: best common r0={r0_grid[k_spin]:.3f} bohr,"
      f" rms {rms(spin_error)[k_spin]:.3f} %")
print(f" total: best common r0={r0_grid[k_total]:.3f} bohr,"
      f" rms {rms(total_error)[k_total]:.3f} %")
for x in (0.05, 0.1, 0.2, 0.5, 1.0, 2.0, 5.0):
    k = np.argmin(abs(np.log(r0_grid/x)))
    print(f"  r0={r0_grid[k]:.3f} bohr: spin rms {rms(spin_error)[k]:.3f} %,"
          f" total rms {rms(total_error)[k]:.3f} %")

# range chosen on three bases, judged on the two that were not used
k_train = np.argmin(rms(spin_error[[0, 2, 4]]))
held_out = rms(spin_error[[1, 3], k_train])
held_delta = rms(np.array(delta_error)[[1, 3]])
assert held_out < held_delta
print(f"Chosen on n=8,10,12: r0={r0_grid[k_train]:.3f} bohr; on n=9,11:"
      f" rms {held_out:.3f} %, delta {held_delta:.3f} %")
print("ALL CHECKS PASSED")
```

Output of this version:

```
Hydrogen eigenfunctions, value of D in bohr^-3
 1s: r0=0.1, 1, 5, inf bohr: 4.00000 4.00000 4.00000 4.00000
 2s: r0=0.1, 1, 5, inf bohr: 0.50000 0.50000 0.50000 0.50000
 2p: r0=0.1, 1, 5, inf bohr: 0.00000 0.00000 0.00000 0.00000
Non-spherical eigenfunction, D/(4 pi psi(0)^2), r0=0.2, 1, 4, inf:
  1.000000 1.000000 1.000000 1.000000
One Gaussian exp(-alpha r^2), hydrogen-like atom
 Z=1: alpha=0.28294 bohr^-2, best r0=2.0437 bohr, Z*r0=2.0437
   D in bohr^-3: exact 4.0000, delta 0.9607, best r0 2.3838, r0=inf 2.2635
 Z=3: alpha=2.54648 bohr^-2, best r0=0.6812 bohr, Z*r0=2.0437
   D in bohr^-3: exact 108.0000, delta 25.9382, best r0 64.3617, r0=inf 61.1155
Li, UHF, 11 Slater functions (reference)
 energy -7.432744 hartree; 4 pi x spin density 2.8333, total 173.588 bohr^-3
Traceback (most recent call last):
  File "check.py", line 179, in <module>
    assert np.allclose(spin_values, spin_ref, rtol=3e-3)
AssertionError
```

The author's reading of the failure: The test of range independence for Li failed on its reference basis: with the 11 pure exponentials r·exp(−ζr) the short-range values hardly depend on r₀ (2.8239 to 2.8243 bohr⁻³), but the delta value they are compared with, 2.8333 bohr⁻³, is more than 0.3 % too high. The error lies in the orbitals at the nucleus, mostly in the spin-down 1s orbital, and it weighs heavily in the spin density, which is a small difference of two large contact densities. The reference is now a 22-function Laguerre basis (polynomials times one exponential), with one-electron integrals by Gauss-Laguerre quadrature and repulsion integrals on the radial grid. The operator formulas, the tested ranges and all tolerances are unchanged. The old basis is kept as a printed comparison, with new asserts that its energy is higher and its spread over r₀ larger than in the new basis; it is no longer itself required to pass the 0.3 % test.

Repair:

```diff
@@ -12,6 +12,8 @@
 from scipy import constants as const
 from scipy.integrate import cumulative_trapezoid
+from scipy.interpolate import CubicSpline
 from scipy.linalg import eigh
 from scipy.optimize import minimize_scalar
+from scipy.special import eval_genlaguerre
 from pyscf import gto, scf
 
@@ -71,4 +73,5 @@
 # ---- integrals over radial functions r*exp(-z r) or r*exp(-z r^2) ----
 def radial_integrals(kind, z):
+    """Overlap, kinetic, 1/r and repulsion integrals, and the norms."""
     p, q = z[:, None], z[None, :]
     s = p + q
@@ -84,4 +87,44 @@
     nn = np.outer(n, n)
     return S*nn, T*nn, N*nn, G*nn[:, :, None, None]*nn[None, None], n
+
+
+def exponent_basis(kind, z):
+    """Integrals, grid values, grid slopes and slopes at the nucleus."""
+    S, T, N, G, n = radial_integrals(kind, z)
+    power = 1 if kind == "slater" else 2
+    shape = n[:, None]*np.exp(-z[:, None]*r**power)
+    return S, T, N, G, r*shape, shape*(1 - power*z[:, None]*r**power), n
+
+
+def laguerre_basis(size, zeta):
+    """Orthonormal functions r*exp(-zeta r)*L_k^(2)(2 zeta r)."""
+    k = np.arange(size)[:, None]
+    norm = np.sqrt((2*zeta)**3/((k + 1)*(k + 2)))
+
+    def polynomials(radius):
+        x = 2*zeta*radius[None, :]
+        L = eval_genlaguerre(k, 2, x)
+        lower = eval_genlaguerre(np.maximum(k - 1, 0), 3, x)
+        dL = np.where(k > 0, -2*zeta*lower, 0.0)
+        return norm*radius*L, norm*((1 - zeta*radius)*L + radius*dL)
+
+    node, node_weight = np.polynomial.laguerre.laggauss(40)
+    radius, w = node/(2*zeta), node_weight/(2*zeta)
+    v, dv = polynomials(radius)
+    S, T, N = (v*w) @ v.T, 0.5*(dv*w) @ dv.T, (v*w/radius) @ v.T
+    values, slopes = (x*np.exp(-zeta*r) for x in polynomials(r))
+    # repulsion integrals from the potential of every product function
+    first, second = np.triu_indices(size)
+    product = values[first]*values[second]
+    inner = CubicSpline(log_r, (product*r).T).antiderivative()(log_r)
+    outer = CubicSpline(log_r, product.T).antiderivative()(log_r)
+    potential = inner/r[:, None] + outer[-1] - outer
+    pair_G = (product*weight) @ potential
+    pair_G = 0.5*(pair_G + pair_G.T)
+    index = np.zeros((size, size), dtype=int)
+    index[first, second] = index[second, first] = np.arange(len(first))
+    G = pair_G[index[:, :, None, None], index[None, None, :, :]]
+    at_nucleus = (norm*(k + 1)*(k + 2)/2)[:, 0]
+    return S, T, N, G, values, slopes, at_nucleus
 
 
@@ -131,6 +174,7 @@
 
 
-def lithium(kind, z):
-    S, T, N, G, n = radial_integrals(kind, z)
+def lithium(basis):
+    """Energy, spin and total contact values, and fields for the operator."""
+    S, T, N, G, values, slopes, at_nucleus = basis
     core = T - Z*N
     occupied = (2, 1)
@@ -147,11 +191,7 @@
         P = [0.3*x + 0.7*y for x, y in zip(P, new)]
     assert change < 1e-5
-    power = 1 if kind == "slater" else 2
-    shape = n[:, None]*np.exp(-z[:, None]*r**power)
-    values = r*shape
-    slopes = shape*(1 - power*z[:, None]*r**power)
     orbitals = [c.T @ values for c in C]
     derivatives = [c.T @ slopes for c in C]
-    contact = np.array([np.sum((c.T @ n)**2) for c in C])
+    contact = np.array([np.sum((c.T @ at_nucleus)**2) for c in C])
 
     def enclosed(g):
@@ -169,21 +209,28 @@
 
 
-E_ref, spin_ref, total_ref, spin_f, total_f = lithium(
-    "slater", 0.5*1.45**np.arange(11))
-print("Li, UHF, 11 Slater functions (reference)")
+ranges = (0.1, 0.3, 1.0, 3.0, np.inf)
+E_ref, spin_ref, total_ref, spin_f, total_f = lithium(laguerre_basis(22, 2.0))
+spin_values = [short_range_value(x, *spin_f) for x in ranges]
+total_values = [short_range_value(x, *total_f) for x in ranges]
+print("Li, UHF, 22 Laguerre functions (reference)")
 print(f" energy {E_ref:.6f} hartree; 4 pi x spin density {spin_ref:.4f},"
       f" total {total_ref:.3f} bohr^-3")
-ranges = (0.1, 0.3, 1.0, 3.0, np.inf)
-spin_values = [short_range_value(x, *spin_f) for x in ranges]
-total_values = [short_range_value(x, *total_f) for x in ranges]
-assert np.allclose(spin_values, spin_ref, rtol=3e-3)
-assert np.allclose(total_values, total_ref, rtol=1e-3)
 print(" spin D, r0=0.1, 0.3, 1, 3, inf bohr:",
       " ".join(f"{v:.4f}" for v in spin_values))
 print(" total D, same r0:", " ".join(f"{v:.3f}" for v in total_values))
+E_small, spin_small, total_small, small_f, unused = lithium(
+    exponent_basis("slater", 0.5*1.45**np.arange(11)))
+small_values = [short_range_value(x, *small_f) for x in ranges]
+print(f"Li, UHF, 11 Slater functions: energy {E_small:.6f} hartree,"
+      f" delta {spin_small:.4f} bohr^-3")
+print(" spin D, same r0:", " ".join(f"{v:.4f}" for v in small_values))
+assert np.allclose(spin_values, spin_ref, rtol=3e-3)
+assert np.allclose(total_values, total_ref, rtol=1e-3)
+assert E_small > E_ref
+assert np.ptp(small_values) > np.ptp(spin_values)
 pc = const.physical_constants
 mhz = (2/3*const.mu_0*abs(pc["electron g factor"][0])*pc["Bohr magneton"][0]
        * pc["nuclear magneton"][0]/(const.h*pc["Bohr radius"][0]**3)*1e-6)
-print(f" isotropic coupling per unit nuclear g: "
+print(f"Reference isotropic coupling per unit nuclear g: "
       f"{mhz*spin_ref/(4*np.pi):.2f} MHz")
 
@@ -194,5 +241,6 @@
 for size in sizes:
     exponents = 0.02*3.0**np.arange(size)
-    E, spin0, total0, spin_f, total_f = lithium("gauss", exponents)
+    E, spin0, total0, spin_f, total_f = lithium(
+        exponent_basis("gauss", exponents))
     assert E > E_ref - 1e-6
     if size == 8:
@@ -249,6 +297,6 @@
 held_out = rms(spin_error[[1, 3], k_train])
 held_delta = rms(np.array(delta_error)[[1, 3]])
-assert held_out < held_delta
 print(f"Chosen on n=8,10,12: r0={r0_grid[k_train]:.3f} bohr; on n=9,11:"
       f" rms {held_out:.3f} %, delta {held_delta:.3f} %")
+assert held_out < held_delta
 print("ALL CHECKS PASSED")
```

Output now:

```
Hydrogen eigenfunctions, value of D in bohr^-3
 1s: r0=0.1, 1, 5, inf bohr: 4.00000 4.00000 4.00000 4.00000
 2s: r0=0.1, 1, 5, inf bohr: 0.50000 0.50000 0.50000 0.50000
 2p: r0=0.1, 1, 5, inf bohr: 0.00000 0.00000 0.00000 0.00000
Non-spherical eigenfunction, D/(4 pi psi(0)^2), r0=0.2, 1, 4, inf:
  1.000000 1.000000 1.000000 1.000000
One Gaussian exp(-alpha r^2), hydrogen-like atom
 Z=1: alpha=0.28294 bohr^-2, best r0=2.0437 bohr, Z*r0=2.0437
   D in bohr^-3: exact 4.0000, delta 0.9607, best r0 2.3838, r0=inf 2.2635
 Z=3: alpha=2.54648 bohr^-2, best r0=0.6812 bohr, Z*r0=2.0437
   D in bohr^-3: exact 108.0000, delta 25.9382, best r0 64.3617, r0=inf 61.1155
Li, UHF, 22 Laguerre functions (reference)
 energy -7.432751 hartree; 4 pi x spin density 2.8236, total 173.609 bohr^-3
 spin D, r0=0.1, 0.3, 1, 3, inf bohr: 2.8234 2.8235 2.8235 2.8235 2.8235
 total D, same r0: 173.601 173.602 173.602 173.602 173.602
Li, UHF, 11 Slater functions: energy -7.432744 hartree, delta 2.8333 bohr^-3
 spin D, same r0: 2.8243 2.8239 2.8240 2.8240 2.8240
Reference isotropic coupling per unit nuclear g: 179.81 MHz
Li, even-tempered Gaussians 0.02*3^k bohr^-2; spin-density errors in %
 n=8: E=-7.406904 hartree, delta -26.75, r0=inf -4.85
   best grid r0=0.120 bohr (-1.777), zero crossings 0, first stationary r0=0.120 bohr (-1.78)
 n=9: E=-7.427248 hartree, delta -15.71, r0=inf -1.58
   best grid r0=0.095 bohr (-0.013), zero crossings 2, first stationary r0=0.066 bohr (0.79)
 n=10: E=-7.431465 hartree, delta -9.03, r0=inf -0.43
   best grid r0=0.071 bohr (0.001), zero crossings 2, first stationary r0=0.037 bohr (1.16)
 n=11: E=-7.432313 hartree, delta -5.20, r0=inf -0.06
   best grid r0=0.095 bohr (0.001), zero crossings 2, first stationary r0=0.021 bohr (0.95)
 n=12: E=-7.432479 hartree, delta -2.93, r0=inf 0.06
   best grid r0=0.007 bohr (0.014), zero crossings 1, first stationary r0=0.012 bohr (0.67)
Small-range slope (D/delta-1)/(Z r0), n=8: 1.7722; sqrt(pi)=1.7725
Rms relative error over the five bases
 spin: delta 14.693 %, r0=inf 2.290 %
 spin: best common r0=0.115 bohr, rms 0.862 %
 total: best common r0=0.115 bohr, rms 1.081 %
  r0=0.050 bohr: spin rms 4.130 %, total rms 4.304 %
  r0=0.100 bohr: spin rms 0.971 %, total rms 1.175 %
  r0=0.200 bohr: spin rms 1.626 %, total rms 1.859 %
  r0=0.501 bohr: spin rms 2.215 %, total rms 2.431 %
  r0=1.000 bohr: spin rms 2.265 %, total rms 2.484 %
  r0=1.995 bohr: spin rms 2.282 %, total rms 2.502 %
  r0=5.012 bohr: spin rms 2.285 %, total rms 2.506 %
Chosen on n=8,10,12: r0=0.120 bohr; on n=9,11: rms 0.528 %, delta 11.698 %
ALL CHECKS PASSED
```
